# Becker bond-counting energy of a coherent interface

An Fe–Cr solid solution on one body-centred cubic (bcc) lattice is split into an Fe-rich phase $\alpha$ and a Cr-rich phase $\alpha'$. The two phases share the lattice and meet at a flat plane. Counting nearest-neighbour bonds gives the energy of this interface per area:

$$\gamma = N_s z_s\,\varepsilon\,(c_\alpha-c_{\alpha'})^2,\qquad \varepsilon=e_{AB}-\tfrac12(e_{AA}+e_{BB})=\frac{\Omega}{z}.$$

## Premises and conventions

1. **One rigid lattice.** Every site is occupied by an atom, A = Fe or B = Cr. The lattice parameter $a$ is the same in both phases, so there is no misfit strain.
2. **Pair energies.** The energy is a sum over nearest-neighbour bonds. A bond contributes $e_{AA}$, $e_{BB}$ or $e_{AB}$, whatever its surroundings. Attraction has a negative sign.
3. **Random solutions.** The occupations of different sites are statistically independent. A site holds B with probability $c$, the atomic fraction of Cr.
4. **Sharp interface.** The fraction is $c_\alpha$ up to the last plane of $\alpha$ and $c_{\alpha'}$ from the first plane of $\alpha'$ onwards.
5. **Entropy.** The entropy of mixing of the random solutions is the only entropy in the model.

The remaining symbols are:

- $z$: number of nearest neighbours of an atom, 8 in bcc.
- $N_s$: number of atoms per area in one lattice plane parallel to the interface.
- $z_s$: number of bonds that cross the interface, divided by the number of atoms in one such plane. The number of crossing bonds per area is therefore $n_b=N_s z_s$.
- $\Omega$: regular-solution parameter, an energy per atom, defined by the mixing energy $\Omega\,c(1-c)$ per atom.

## Step 1: mean energy of one bond

Take a bond whose two sites have B fractions $x$ and $y$. By independence, the probabilities of the possible pairs are products, and the mean bond energy is

$$u(x,y)=(1-x)(1-y)\,e_{AA}+xy\,e_{BB}+\left[x(1-y)+(1-x)y\right]e_{AB}.$$

Now insert $e_{AB}=\varepsilon+\tfrac12(e_{AA}+e_{BB})$. The square bracket equals $x+y-2xy$, so the coefficient of $e_{AA}$ becomes

$$(1-x)(1-y)+\tfrac12(x+y-2xy)=1-\tfrac12(x+y),$$

and that of $e_{BB}$ becomes

$$xy+\tfrac12(x+y-2xy)=\tfrac12(x+y).$$

Hence

$$u(x,y)=\left(1-\frac{x+y}{2}\right)e_{AA}+\frac{x+y}{2}\,e_{BB}+\varepsilon\,(x+y-2xy).$$

The first two terms are linear in the fractions. The product $xy$ appears with the factor $\varepsilon$ alone.

## Step 2: link to the regular-solution parameter

Each atom has $z$ bonds, and each bond is shared by two atoms, so a uniform crystal has $z/2$ bonds per atom. The mixing energy per atom is the energy of the solution minus that of the same atoms in pure A and pure B:

$$\Delta e_{\rm mix}=\frac z2\left[u(c,c)-(1-c)\,e_{AA}-c\,e_{BB}\right].$$

Step 1 with $x=y=c$ gives $u(c,c)=(1-c)e_{AA}+c\,e_{BB}+2\varepsilon c(1-c)$. Therefore

$$\Delta e_{\rm mix}=z\,\varepsilon\,c(1-c).$$

Comparison with $\Omega\,c(1-c)$ yields $\Omega=z\varepsilon$, or $\varepsilon=\Omega/z$.

## Step 3: cut two crystals and exchange halves

Take two large crystals of equal shape, one uniformly $\alpha$ and the other uniformly $\alpha'$. Cut both along the same lattice plane, over an area $\mathcal A$, and exchange their upper halves. The rejoined crystals contain two interfaces, one with $\alpha$ below and one with $\alpha'$ below.

No atom has been added or removed, and bonds inside each half are unchanged. The energy change comes from the bonds across the cuts:

- Before the exchange, $n_b\mathcal A$ bonds have mean energy $u(c_\alpha,c_\alpha)$ and another $n_b\mathcal A$ have $u(c_{\alpha'},c_{\alpha'})$.
- After it, all $2n_b\mathcal A$ bonds have mean energy $u(c_\alpha,c_{\alpha'})$.

Because $u(x,y)=u(y,x)$, the two interfaces have the same energy. Equating the change to $2\gamma\mathcal A$ and dividing by $2\mathcal A$ gives

$$\gamma=n_b\left[u(c_\alpha,c_{\alpha'})-\tfrac12u(c_\alpha,c_\alpha)-\tfrac12u(c_{\alpha'},c_{\alpha'})\right].$$

The factors $\tfrac12$ arise because the bonds broken in the two uniform crystals supply two interfaces.

The entropy of mixing is a sum over sites, each term depending on the fraction at that site. The exchange moves sites without changing their fractions, so the entropy stays the same. Under the premises, $\gamma$ is thus the excess Helmholtz free energy per area as well as the excess energy.

## Step 4: evaluate the bracket

In the bracket the linear terms of $u$ cancel, since the mean fraction of a crossing bond, $\tfrac12(c_\alpha+c_{\alpha'})$, equals the average of the mean fractions in the two uniform crystals. The terms with $\varepsilon$ remain:

$$\begin{aligned}
&\varepsilon\left[c_\alpha+c_{\alpha'}-2c_\alpha c_{\alpha'}-c_\alpha(1-c_\alpha)-c_{\alpha'}(1-c_{\alpha'})\right]\\
&\quad=\varepsilon\left[c_\alpha^2-2c_\alpha c_{\alpha'}+c_{\alpha'}^2\right]
=\varepsilon\,(c_\alpha-c_{\alpha'})^2.
\end{aligned}$$

With $n_b=N_sz_s$ this is the stated result:

$$\boxed{\gamma=N_sz_s\,\varepsilon\,(c_\alpha-c_{\alpha'})^2=N_s\,\frac{z_s}{z}\,\Omega\,(c_\alpha-c_{\alpha'})^2}$$

Three consequences follow:

- For $c_\alpha\neq c_{\alpha'}$, $\gamma$ has the sign of $\varepsilon$. It is positive when an unlike bond has a higher energy than the average of the two like bonds.
- Counting Fe instead of Cr replaces each $c$ by $1-c$ and leaves $\gamma$ unchanged.
- Between pure A and pure B, $\gamma=n_b\varepsilon$: each crossing bond costs $\varepsilon$.

## Step 5: count the crossing bonds

Let $\rho$ be the number of atoms per volume, $h$ the spacing of the lattice planes parallel to the interface and $\mathbf n$ the unit normal. Each plane then holds $N_s=\rho h$ atoms per area.

A bond vector $\mathbf d$ with $\mathbf d\cdot\mathbf n=jh>0$ leads from an atom to the $j$-th plane above it. Such a bond crosses the cut if it starts in one of the $j$ planes directly below, which gives $jN_s$ crossing bonds per area. Summing over the upward bond vectors, we obtain

$$z_s=\sum_{\mathbf d\cdot\mathbf n>0}j,\qquad n_b=N_sz_s=\rho\sum_{\mathbf d\cdot\mathbf n>0}\mathbf d\cdot\mathbf n.$$

Each bond is counted once, from its lower end. In bcc, $\rho=2/a^3$ and the eight bond vectors are $\tfrac a2(\pm1,\pm1,\pm1)$.

| Interface | $h$ | Upward bonds | $N_s$ | $z_s$ | $n_b$ |
|---|---|---|---|---|---|
| (100) | $a/2$ | four with $j=1$ | $1/a^2$ | 4 | $4/a^2$ |
| (110) | $a/\sqrt2$ | two with $j=1$ | $\sqrt2/a^2$ | 2 | $2\sqrt2/a^2$ |
| (111) | $a/(2\sqrt3)$ | three with $j=1$, one with $j=3$ | $1/(\sqrt3a^2)$ | 6 | $2\sqrt3/a^2$ |

The (111) row shows why $z_s$ is defined through crossing bonds. An atom there has four upward neighbours, but the long step over three planes counts three times.

With $\varepsilon=\Omega/8$, the (100) interface has

$$\gamma_{100}=\frac{\Omega\,(c_\alpha-c_{\alpha'})^2}{2a^2}.$$

At equal compositions and positive $\Omega$, the table gives $\gamma_{110}<\gamma_{111}<\gamma_{100}$, with $\gamma_{110}=\gamma_{100}/\sqrt2$.

## Check: count every bond in a layered crystal

The factor of two can be checked without cutting anything. Stack planes in the periodic order $\alpha,\alpha,\alpha',\alpha'$, for an orientation whose bonds stay within a plane or reach the next one. An atom has $z_0$ neighbours in its own plane and $z_s$ in each adjacent plane, so $z=z_0+2z_s$.

Write $u_{\alpha\alpha}$, $u_{\alpha'\alpha'}$ and $u_{\alpha\alpha'}$ for the three mean bond energies. One period, divided by the number of atoms in a plane, has the energy

$$E=z_0(u_{\alpha\alpha}+u_{\alpha'\alpha'})+z_s(u_{\alpha\alpha}+u_{\alpha'\alpha'}+2u_{\alpha\alpha'}).$$

Two planes of uniform $\alpha$ and two of uniform $\alpha'$ have

$$E_0=(z_0+2z_s)(u_{\alpha\alpha}+u_{\alpha'\alpha'}).$$

The difference is

$$E-E_0=z_s(2u_{\alpha\alpha'}-u_{\alpha\alpha}-u_{\alpha'\alpha'})=2z_s\varepsilon(c_\alpha-c_{\alpha'})^2.$$

One period contains two interfaces. Multiplying by $N_s$ and halving recovers $\gamma$.

## Numerical illustration: $\alpha/\alpha'$ in a metal line

Consider a thin-film metal line modelled as a bcc Fe–Cr solution, with a (100) interface between $\alpha$ and $\alpha'$. The model's parameters are an assumed lattice parameter $a=$ 0.29 nm and an assumed $\Omega=$ 0.16 eV per atom. The Cr fractions are set to $c_\alpha=$ 0.1 and $c_{\alpha'}=$ 0.85.

1. The bond parameter is $\varepsilon=\Omega/8=$ 20.0 meV.
2. The plane density is $N_s=1/a^2=$ 11.9 nm⁻². With $z_s=4$, the density of crossing bonds is $n_b=$ 47.6 nm⁻².
3. The squared composition step is $(c_\alpha-c_{\alpha'})^2=$ 0.562.
4. The product of these three factors is

$$\gamma_{100}=n_b\,\varepsilon\,(c_\alpha-c_{\alpha'})^2,$$

which equals 0.535 eV/nm², or **0.0857 J/m²**. This is the interface energy of the model line with the stated parameters.